# The Long-Wave Cubic Phonon Vertex and Klemens' Product of Frequencies: a numerical check

```python
"""
Result under test: for a long acoustic wave (q, polarization p) and a
non-degenerate mode of frequency w at k, the cubic vertex is
    sqrt(N) V3 = -i * hbar*w * g * s,   g = sum_ab gamma_ab qhat_a p_b,
    s = |q| sqrt(hbar / (2 M w_q)),     gamma_ab = -d ln w / d eta_ab,
with relaxed internal coordinates; equivalently
    sqrt(N) |V3| = |g| sqrt(E1 E2 E3 / (2 M v^2)),   E = hbar*w.
N: number of cells, M: cell mass, v: sound speed, eta: strain.
H3 = (1/6) sum V3 A A A with A = a + a^dagger(-q).
Model: zincblende lattice of Morse bonds, each at its rest length.
Internal units: eV, angstrom, atomic mass unit u.
"""
import itertools
import numpy as np
from scipy import constants as sc

# hbar times the frequency unit sqrt(eV / (u angstrom^2)), in eV
HBAR = sc.hbar / sc.e * np.sqrt(sc.e / sc.atomic_mass) * 1e10

lattice = 5.5
mass = np.array([30.0, 70.0])
cell_mass = mass.sum()
root_mass = np.sqrt(np.repeat(mass, 3))
primitive = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.0]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
unit_k = 2 * np.pi / lattice

# Bonds: (first atom, second atom, vector, Morse depth, Morse exponent)
near = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
far = [(0, 1, 1), (0, 1, -1), (1, 0, 1), (1, 0, -1), (1, 1, 0), (1, -1, 0)]
morse_input = {"AB": (2.0, 1.5), "AA": (0.5, 1.2), "BB": (0.8, 1.2)}
bonds = [(0, 1, np.array(n) * lattice / 4, *morse_input["AB"]) for n in near]
bonds += [(0, 0, np.array(n) * lattice / 2, *morse_input["AA"]) for n in far]
bonds += [(1, 1, np.array(n) * lattice / 2, *morse_input["BB"]) for n in far]
first = np.array([b[0] for b in bonds])
second = np.array([b[1] for b in bonds])
vectors = np.array([b[2] for b in bonds])
depth = np.array([b[3] for b in bonds])
exponent = np.array([b[4] for b in bonds])
rest = np.linalg.norm(vectors, axis=1)
pick_first = np.zeros((len(bonds), 3, 6))
pick_second = np.zeros((len(bonds), 3, 6))
for n in range(len(bonds)):
    pick_first[n, :, 3 * first[n]:3 * first[n] + 3] = np.eye(3)
    pick_second[n, :, 3 * second[n]:3 * second[n] + 3] = np.eye(3)


def morse_derivatives(r):
    x = np.exp(-exponent * (r - rest))
    d1 = 2 * depth * exponent * (x - x**2)
    d2 = 2 * depth * exponent**2 * (2 * x**2 - x)
    d3 = 2 * depth * exponent**3 * (x - 4 * x**2)
    return d1, d2, d3


def bond_hessians(v):
    r = np.linalg.norm(v, axis=1)
    n = v / r[:, None]
    d1, d2, _ = morse_derivatives(r)
    nn = n[:, :, None] * n[:, None, :]
    return (d2[:, None, None] * nn
            + (d1 / r)[:, None, None] * (np.eye(3) - nn))


def bond_third_derivatives(v):
    r = np.linalg.norm(v, axis=1)
    n = v / r[:, None]
    d1, d2, d3 = morse_derivatives(r)
    c1 = d3 - 3 * d2 / r + 3 * d1 / r**2
    c2 = d2 / r - d1 / r**2
    one = np.eye(3)
    mixed = (np.einsum('ab,nc->nabc', one, n)
             + np.einsum('ac,nb->nabc', one, n)
             + np.einsum('bc,na->nabc', one, n))
    cube = np.einsum('na,nb,nc->nabc', n, n, n)
    return c1[:, None, None, None] * cube + c2[:, None, None, None] * mixed


THIRD = bond_third_derivatives(vectors)
HESS0 = bond_hessians(vectors)


def bond_map(q):
    """Bond elongation vectors produced by a plane wave of wavevector q."""
    phase = np.exp(1j * vectors @ q)
    return phase[:, None, None] * pick_second - pick_first


def dynamical_matrix(q, hess):
    b = bond_map(q)
    d = np.einsum('nai,nab,nbj->ij', b.conj(), hess, b)
    return d / np.outer(root_mass, root_mass)


def modes(q, hess=HESS0):
    w2, e = np.linalg.eigh(dynamical_matrix(q, hess))
    assert w2[0] > -1e-10
    return np.sqrt(np.abs(w2)), e


def strained_hessians(eta, relaxed=True):
    """Second derivatives in a homogeneously strained crystal."""
    base = vectors + vectors @ eta.T
    between = (second - first).astype(float)
    shift = np.zeros(3)
    if relaxed:
        for _ in range(8):
            v = base + between[:, None] * shift
            r = np.linalg.norm(v, axis=1)
            pull = morse_derivatives(r)[0] / r * between
            stiffness = np.einsum('n,nab->ab', between**2, bond_hessians(v))
            shift = shift - np.linalg.solve(stiffness, pull @ v)
    return bond_hessians(base + between[:, None] * shift)


STEP = 5e-5
STENCIL = ((1, 8.0), (-1, -8.0), (2, -1.0), (-2, 1.0))


def strain_set(pattern, relaxed=True):
    return [(c / (12 * STEP), strained_hessians(m * STEP * pattern, relaxed))
            for m, c in STENCIL]


def grueneisen(k, strains):
    """-d ln w / d(strain) of all branches from strained crystals."""
    return -sum(c * np.log(modes(k, h)[0]) for c, h in strains)


def symmetric(m):
    return (m + m.T) / 2


def vertex(q, polarization, k):
    """sqrt(N) V3 between all branches at k-q/2 and k+q/2."""
    wq, eq = modes(q)
    weight = np.sqrt(mass / cell_mass)[:, None, None]
    uniform = polarization @ (eq.reshape(2, 3, 6) * weight).sum(axis=0)
    b = np.argmax(np.abs(uniform[:3]))
    leg = eq[:, b] * uniform[b].conj() / abs(uniform[b])
    w1, e1 = modes(k - q / 2)
    w2, e2 = modes(k + q / 2)
    d0 = bond_map(q) @ (leg / root_mass * np.sqrt(HBAR / (2 * wq[b])))
    d1 = bond_map(k - q / 2) @ (e1 / root_mass[:, None]
                                * np.sqrt(HBAR / (2 * w1)))
    d2 = bond_map(k + q / 2) @ (e2 / root_mass[:, None]
                                * np.sqrt(HBAR / (2 * w2)))
    v3 = np.einsum('nabc,na,nbi,ncj->ij', THIRD, d0, d1, d2.conj())
    overlap = (e1.conj() * e2).sum(axis=0)
    strain = np.linalg.norm(q) * np.sqrt(HBAR / (2 * cell_mass * wq[b]))
    return (v3, overlap / np.abs(overlap), strain,
            HBAR * wq[b], HBAR * w1, HBAR * w2)


def coefficient_from_vertex(q, polarization, k):
    v3, phase, strain, _, ea, eb = vertex(q, polarization, k)
    return (np.diag(v3) * phase / (-1j * strain * np.sqrt(ea * eb))).real


# --- Third-derivative sum against energies of a displaced supercell
rng = np.random.default_rng(5)
cells = 12
waves = [m * reciprocal[0] / cells for m in (1, 3, -4)]
shapes = [rng.normal(size=6) + 1j * rng.normal(size=6) for _ in waves]
basis = np.array([[0, 0, 0], [1, 1, 1]]) * lattice / 4


def supercell_energy(x):
    total = 0.0
    for cell in range(cells):
        start = cell * primitive[0] + basis[first]
        v = vectors.copy()
        for amp, q, w in zip(x, waves, shapes):
            w = w.reshape(2, 3)
            end_phase = np.exp(1j * (start + vectors) @ q)[:, None]
            start_phase = np.exp(1j * start @ q)[:, None]
            v = v + amp * (w[second] * end_phase
                           - w[first] * start_phase).real
        r = np.linalg.norm(v, axis=1)
        total += np.sum(depth * (1 - np.exp(-exponent * (r - rest)))**2)
    return total


h = 1e-3
energy_third = sum(np.prod(s) * supercell_energy(h * np.array(s))
                   for s in itertools.product((1, -1), repeat=3)) / (8 * h**3)
d = [bond_map(q) @ w for q, w in zip(waves, shapes)]
lattice_sum = np.einsum('nabc,na,nb,nc->', THIRD, *d)
assert abs(energy_third - cells * lattice_sum.real / 4) < (
    1e-4 * cells * abs(lattice_sum) / 4)

# --- Vertex against strained-crystal frequencies
qhat = np.array([1, 1, 0]) / np.sqrt(2)
polarizations = {"LA [110]": qhat, "TA [001]": np.array([0, 0, 1.0]),
                 "TA [1-10]": np.array([1, -1, 0]) / np.sqrt(2)}
test_points = unit_k * np.array([[0.43, 0.21, 0.10], [0.35, -0.52, 0.18],
                                 [0.15, 0.27, 0.61]])
worst = 0.0
for p in polarizations.values():
    strains = strain_set(symmetric(np.outer(p, qhat)))
    for k in test_points:
        direct = coefficient_from_vertex(2e-4 * unit_k * qhat, p, k)
        worst = max(worst, np.max(np.abs(direct - grueneisen(k, strains))))
assert worst < 1e-3   # remaining terms are quadratic in q

k0 = test_points[0]
la_pattern = np.outer(qhat, qhat)
la_strains = strain_set(la_pattern)
g_relaxed = grueneisen(k0, la_strains)
g_clamped = grueneisen(k0, strain_set(la_pattern, relaxed=False))
g_vertex = coefficient_from_vertex(2e-4 * unit_k * qhat, qhat, k0)
assert np.max(np.abs(g_clamped - g_vertex)) > 0.1

errors = [np.sum(np.abs(coefficient_from_vertex(f * unit_k * qhat, qhat, k0)
                        - g_relaxed)) for f in (0.002, 0.001)]
error_ratio = errors[0] / errors[1]
assert 3.6 < error_ratio < 4.4

# --- Full Grueneisen tensor of the worked mode (third branch)
branch = 2
tensor = np.zeros((3, 3))
for a in range(3):
    for b in range(a, 3):
        pattern = np.zeros((3, 3))
        pattern[a, b] += 0.5
        pattern[b, a] += 0.5
        tensor[a, b] = grueneisen(k0, strain_set(pattern))[branch]
        tensor[b, a] = tensor[a, b]
g_tensor = qhat @ tensor @ qhat
assert abs(g_tensor - g_vertex[branch]) < 1e-3

# --- Rotation enters between branches but not within one branch
p_ta = polarizations["TA [001]"]
gradient = np.outer(p_ta, qhat)
rotation = np.kron(np.eye(2), (gradient - gradient.T) / 2)
d0 = dynamical_matrix(k0, HESS0)
d_strain = sum(c * dynamical_matrix(k0, hs)
               for c, hs in strain_set(symmetric(gradient)))
d_full = d_strain + rotation @ d0 - d0 @ rotation
w0, e0 = modes(k0)
norm = HBAR / (2 * np.sqrt(np.outer(w0, w0)))
only_strain = np.abs((e0.conj().T @ d_strain @ e0).T) * norm
with_rotation = np.abs((e0.conj().T @ d_full @ e0).T) * norm
v3, _, s, _, _, _ = vertex(5e-5 * unit_k * qhat, p_ta, k0)
from_vertex = np.abs(v3) / s
top = from_vertex.max()
assert np.max(np.abs(from_vertex - with_rotation)) < 5e-3 * top
deviation = np.abs(from_vertex - only_strain)
assert deviation.max() > 0.03 * top
assert np.max(np.diag(deviation)) < 5e-3 * top
ia, ib = np.unravel_index(np.argmax(deviation), deviation.shape)

# --- Product-of-frequencies coefficient at growing q
q_small = 2e-4 * unit_k
eq_small = vertex(q_small * qhat, qhat, k0)[3]
mv2 = cell_mass * (eq_small / HBAR / q_small)**2


def product_coefficient(q, k):
    v3, _, _, e_q, ea, eb = vertex(q, qhat, k)
    return np.abs(np.diag(v3)) / np.sqrt(e_q * ea * eb / (2 * mv2)), e_q


growth = []
for f in (0.01, 0.1, 0.3, 0.6, 0.9):
    coeff, e_q = product_coefficient(f * unit_k * qhat, k0)
    growth.append((f * unit_k, e_q, coeff[0], coeff[branch]))
assert abs(growth[0][3] - abs(g_relaxed[branch])) < 0.02

# --- All three waves long: scaling holds, coefficient is not g
khat = np.array([0.8, 0.1, 0.5])
khat = khat / np.linalg.norm(khat)
long_coeff = [product_coefficient(f * unit_k * qhat, f * unit_k * khat)[0][2]
              for f in (0.004, 0.002)]
assert abs(long_coeff[0] - long_coeff[1]) < 1e-2
g_long = grueneisen(0.002 * unit_k * khat, la_strains)[2]

# --- Spread over the zone, and decay of the zone-centre optical mode
w_gamma = modes(np.zeros(3))[0][5]
e_optical = np.zeros(6)
e_optical[2] = np.sqrt(mass[1] / cell_mass)
e_optical[5] = -np.sqrt(mass[0] / cell_mass)
assert np.allclose(dynamical_matrix(np.zeros(3), HESS0) @ e_optical,
                   w_gamma**2 * e_optical, atol=1e-10)
d_opt = bond_map(np.zeros(3)) @ (e_optical / root_mass
                                 * np.sqrt(HBAR / (2 * w_gamma)))
g_zone, decay = [], []
for idx in itertools.product(range(6), repeat=3):
    k = ((np.array(idx) + np.array([0.31, 0.17, 0.43])) / 6) @ reciprocal
    g_zone.extend(grueneisen(k, la_strains))
    w, e = modes(k)
    dk = bond_map(k) @ (e / root_mass[:, None] * np.sqrt(HBAR / (2 * w)))
    v3 = np.einsum('nabc,na,nbi,ncj->ij', THIRD, d_opt, dk, dk.conj())
    for i, j in itertools.product(range(3), repeat=2):
        if abs(w[i] + w[j] - w_gamma) < 0.05 * w_gamma:
            scale = np.sqrt(HBAR**3 * w_gamma * w[i] * w[j] / (2 * mv2))
            decay.append(abs(v3[i, j]) / scale)
g_zone, decay = np.array(g_zone), np.array(decay)
assert np.std(np.abs(g_zone)) > 0.2 * np.mean(np.abs(g_zone))
low, mid, high = np.percentile(decay, [10, 50, 90])
assert len(decay) > 20 and high > 2 * low

# --- Linear chain, unit mass: product law for all wavevectors or not
spacing = 3.0


def chain_frequency(q, c2, c3, stretch=0.0):
    return np.sqrt(sum((a + b * n * spacing * stretch)
                       * 4 * np.sin(n * q * spacing / 2)**2
                       for n, (a, b) in enumerate(zip(c2, c3), 1)))


def chain_range(c2, c3):
    speed = chain_frequency(1e-5, c2, c3) / 1e-5
    values = []
    for i, j in itertools.product(range(1, 17), repeat=2):
        if (i + j) % 17:
            qs = 2 * np.pi / (17 * spacing) * np.array([i, j, -i - j])
            cubic = sum(b * np.prod(np.exp(1j * n * qs * spacing) - 1)
                        for n, b in enumerate(c3, 1))
            values.append(abs(cubic) * speed
                          / (2 * np.prod(chain_frequency(qs, c2, c3))))
    return min(values), max(values)


chain_one = chain_range([10.0], [-40.0])
chain_two = chain_range([10.0, 2.0], [-40.0, -2.0])
chain_g = -(np.log(chain_frequency(0.4, [10.0], [-40.0], 1e-5))
            - np.log(chain_frequency(0.4, [10.0], [-40.0], -1e-5))) / 2e-5
assert np.allclose(chain_one, chain_g, rtol=1e-6)
assert chain_two[1] > 1.1 * chain_two[0]

# --- Output
q_work = 0.01 * unit_k
v3, _, s_work, e_q, ea, eb = vertex(q_work * qhat, qhat, k0)
v_def = abs(v3[branch, branch])
pair_energy = np.sqrt(ea[branch] * eb[branch])
v_strain = pair_energy * abs(g_tensor) * s_work
v_product = abs(g_tensor) * np.sqrt(e_q * pair_energy**2 / (2 * mv2))
assert abs(v_def / v_strain - 1) < 0.05


def row(values, digits=4):
    return " ".join(f"{x:.{digits}f}" for x in values)


print(f"lattice constant {lattice} angstrom; masses {mass} u")
for name, (dm, am) in morse_input.items():
    print(f"Morse {name}: depth {dm} eV, exponent {am} 1/angstrom")
print("bond lengths, first and second neighbours:",
      row([rest[0], rest[4]]), "angstrom")
print("k of scattered mode:", row(k0), "1/angstrom")
print("mode energies at k:", row(HBAR * w0, 5), "eV")
print("Grueneisen tensor, branch 3 (xx yy zz yz xz xy):",
      row([tensor[0, 0], tensor[1, 1], tensor[2, 2],
           tensor[1, 2], tensor[0, 2], tensor[0, 1]]))
print(f"its trace/3 (volume Grueneisen parameter): {np.trace(tensor)/3:.4f}")
print("g for LA [110], six branches:")
print("  from vertex, q->0:    ", row(g_vertex))
print("  strained, relaxed:    ", row(g_relaxed))
print("  strained, clamped:    ", row(g_clamped))
print(f"largest |difference|, 3 k, 3 polarizations: {worst:.1e}")
print(f"error ratio on halving q: {error_ratio:.3f}")
print(f"M v^2 for LA [110]: {mv2:.3f} eV")
print(f"worked q: {q_work:.6f} 1/angstrom; acoustic energy {e_q:.4e} eV")
print(f"sqrt(N) times strain amplitude: {s_work:.4e}")
print(f"sqrt(N)|V3| from third derivatives: {v_def:.5e} eV")
print(f"sqrt(N)|V3| from strain times g:    {v_strain:.5e} eV")
print(f"sqrt(N)|V3| from product formula:   {v_product:.5e} eV")
print(f"TA [001], branches {ia+1}->{ib+1}, |coupling| per unit strain wave:")
print(f"  vertex {from_vertex[ia, ib]:.5f} eV, strain only "
      f"{only_strain[ia, ib]:.5f} eV, with rotation "
      f"{with_rotation[ia, ib]:.5f} eV")
print("product coefficient as q grows (leg LA at small q, branches by energy, k fixed at midpoint):")
for qv, ev, c1, c3 in growth:
    print(f"  q {qv:.4f} 1/angstrom, energy {ev:.5f} eV: "
          f"branch 1 {c1:.4f}, branch 3 {c3:.4f}")
print("three long waves, |q|=|k|, two scales:", row(long_coeff))
print(f"  |g| of that scattered LA mode: {abs(g_long):.4f}")
print(f"g over zone, {len(g_zone)} modes: min {g_zone.min():.3f}, "
      f"max {g_zone.max():.3f}, mean {g_zone.mean():.3f}, "
      f"rms {np.sqrt(np.mean(g_zone**2)):.3f}")
print(f"zone-centre optical energy: {HBAR*w_gamma:.5f} eV")
print(f"decay coefficient, {len(decay)} pairs within 5% of energy "
      f"conservation:")
print(f"  10th, 50th, 90th percentile: {row([low, mid, high])}")
print(f"chain: spacing {spacing} angstrom, c2 = 10 (and 2) eV/angstrom^2,")
print("  c3 = -40 (and -2) eV/angstrom^3 for neighbours 1 (and 2)")
print("chain coefficient min, max, first neighbours:", row(chain_one))
print("chain coefficient min, max, with second (sampled):", row(chain_two))
print(f"chain Grueneisen parameter, first neighbours: {chain_g:.4f}")
print("verified")
```

Running it gives:

```
lattice constant 5.5 angstrom; masses [30. 70.] u
Morse AB: depth 2.0 eV, exponent 1.5 1/angstrom
Morse AA: depth 0.5 eV, exponent 1.2 1/angstrom
Morse BB: depth 0.8 eV, exponent 1.2 1/angstrom
bond lengths, first and second neighbours: 2.3816 3.8891 angstrom
k of scattered mode: 0.4912 0.2399 0.1142 1/angstrom
mode energies at k: 0.01492 0.01754 0.02955 0.05133 0.05211 0.05423 eV
Grueneisen tensor, branch 3 (xx yy zz yz xz xy): 2.2273 1.8548 1.4222 -0.0224 0.4624 0.8588
its trace/3 (volume Grueneisen parameter): 1.8348
g for LA [110], six branches:
  from vertex, q->0:     0.1963 1.6682 2.8998 1.6636 1.8312 1.9950
  strained, relaxed:     0.1963 1.6682 2.8998 1.6636 1.8312 1.9950
  strained, clamped:     -0.3092 1.2957 2.9311 -0.2808 2.4629 3.2213
largest |difference|, 3 k, 3 polarizations: 7.2e-07
error ratio on halving q: 4.000
M v^2 for LA [110]: 93.472 eV
worked q: 0.011424 1/angstrom; acoustic energy 7.1404e-04 eV
sqrt(N) times strain amplitude: 1.9545e-03
sqrt(N)|V3| from third derivatives: 1.67463e-04 eV
sqrt(N)|V3| from strain times g:    1.67493e-04 eV
sqrt(N)|V3| from product formula:   1.67480e-04 eV
TA [001], branches 6->2, |coupling| per unit strain wave:
  vertex 0.01100 eV, strain only 0.00340 eV, with rotation 0.01100 eV
product coefficient as q grows (leg LA at small q, branches by energy, k fixed at midpoint):
  q 0.0114 1/angstrom, energy 0.00071 eV: branch 1 0.1963, branch 3 2.8995
  q 0.1142 1/angstrom, energy 0.00709 eV: branch 1 0.1922, branch 3 2.8701
  q 0.3427 1/angstrom, energy 0.01998 eV: branch 1 0.1823, branch 3 2.6373
  q 0.6854 1/angstrom, energy 0.03283 eV: branch 1 0.2753, branch 3 1.9440
  q 1.0282 1/angstrom, energy 0.03812 eV: branch 1 0.8794, branch 3 1.6233
three long waves, |q|=|k|, two scales: 1.1843 1.1843
  |g| of that scattered LA mode: 1.8995
g over zone, 1296 modes: min -0.767, max 3.797, mean 1.505, rms 1.612
zone-centre optical energy: 0.04887 eV
decay coefficient, 251 pairs within 5% of energy conservation:
  10th, 50th, 90th percentile: 0.0551 0.2146 0.7478
chain: spacing 3.0 angstrom, c2 = 10 (and 2) eV/angstrom^2,
  c3 = -40 (and -2) eV/angstrom^3 for neighbours 1 (and 2)
chain coefficient min, max, first neighbours: 6.0000 6.0000
chain coefficient min, max, with second (sampled): 4.7433 5.9845
chain Grueneisen parameter, first neighbours: 6.0000
verified
```
